# The trace test for a single Jones process in Mueller polarimetry

## Problem

A sample acts on fully polarised light through a constant complex matrix $J\neq0$, so that the two-component field $E$ becomes $JE$. Define the Stokes parameters by

$$S_i=E^\dagger\sigma_iE,\qquad i=0,1,2,3,$$

with

$$\sigma_0=\begin{pmatrix}1&0\\0&1\end{pmatrix},\quad
\sigma_1=\begin{pmatrix}1&0\\0&-1\end{pmatrix},\quad
\sigma_2=\begin{pmatrix}0&1\\1&0\end{pmatrix},\quad
\sigma_3=\begin{pmatrix}0&-i\\i&0\end{pmatrix}.$$

The Mueller matrix $M$ is the real $4\times4$ matrix that takes the incident Stokes parameters to the outgoing ones.

(a) Verify that $\mathrm{Tr}(M^TM)=4M_{00}^2$.

(b) Two processes $J_1$, $J_2$ act on separate parts of the beam and their output intensities add, with weights $w_1,w_2>0$. Find $4M_{00}^2-\mathrm{Tr}(M^TM)$, and decide what "distinct" must mean if the equality is to fail.

(c) Does the equality, found in a given $M$, prove that a single Jones process is at work? Where does physical realisability enter?

(d) A rutile TiO$_2$ film 400 nm thick has its optic axis in the plane, in two domain variants at $90^\circ$ to each other that cover 0.7 and 0.3 of the area. Light of 2.0 eV passes at normal incidence. Take the rough typical indices $n_o=2.6$ and $n_e=2.9$. Evaluate the test, first for a single pass without reflections, and find the thicknesses at which it responds most and not at all. Then judge how far the neglected effects move the result, and state when the domain intensities may be added.

## Solution

### (a) One Jones process

**The Mueller matrix.** The four matrices $\sigma_i$ are Hermitian and satisfy $\mathrm{Tr}(\sigma_i\sigma_j)=2\delta_{ij}$. They are therefore independent, and being four in number they form a basis of the $2\times2$ matrices. Any matrix $X$ can be written

$$X=\tfrac12\sum_i\mathrm{Tr}(\sigma_iX)\,\sigma_i. \tag{1}$$

For $X=EE^\dagger$ the coefficients are $\mathrm{Tr}(\sigma_iEE^\dagger)=E^\dagger\sigma_iE=S_i$. The outgoing Stokes parameters are then

$$S_i'=\mathrm{Tr}(\sigma_iJEE^\dagger J^\dagger)=\tfrac12\sum_j\mathrm{Tr}(\sigma_iJ\sigma_jJ^\dagger)\,S_j ,$$

which gives

$$M_{ij}=\tfrac12\mathrm{Tr}(\sigma_iJ\sigma_jJ^\dagger),\qquad M_{00}=\tfrac12\mathrm{Tr}(J^\dagger J). \tag{2}$$

The elements are real, because the complex conjugate of the trace is the trace of the adjoint, $\mathrm{Tr}(J\sigma_jJ^\dagger\sigma_i)$, and a cyclic shift restores the original. For transmission with the same medium on both sides, $M_{00}$ is the transmitted fraction of unpolarised light.

**Two sum rules.** Multiplying (1) by a matrix $Y$ and taking the trace gives

$$\sum_i\mathrm{Tr}(\sigma_iX)\,\mathrm{Tr}(\sigma_iY)=2\,\mathrm{Tr}(XY). \tag{3}$$

Written in components, (1) reads $X_{ab}=\frac12\sum_i\sum_{cd}(\sigma_i)_{ab}(\sigma_i)_{cd}X_{dc}$. Since it holds for every $X$,

$$\sum_i(\sigma_i)_{ab}(\sigma_i)_{cd}=2\delta_{ad}\delta_{bc}. \tag{4}$$

Multiplying (4) by $X_{bc}$ and summing over $b$ and $c$ gives the second rule:

$$\sum_i\sigma_iX\sigma_i=2\,\mathrm{Tr}(X)\,\sigma_0. \tag{5}$$

**The overlap of two Mueller matrices.** Part (b) will need two processes, so the sum is done for two at once. By (2),

$$\mathrm{Tr}(M_1^TM_2)=\sum_{ij}(M_1)_{ij}(M_2)_{ij}
=\tfrac14\sum_j\sum_i\mathrm{Tr}(\sigma_iJ_1\sigma_jJ_1^\dagger)\,\mathrm{Tr}(\sigma_iJ_2\sigma_jJ_2^\dagger).$$

Rule (3) does the sum over $i$ and supplies a factor 2:

$$\mathrm{Tr}(M_1^TM_2)=\tfrac12\sum_j\mathrm{Tr}\big(J_1\,\sigma_j\,J_1^\dagger J_2\,\sigma_j\,J_2^\dagger\big).$$

Rule (5), with $X=J_1^\dagger J_2$, does the sum over $j$ and supplies another factor 2:

$$\mathrm{Tr}(M_1^TM_2)=\mathrm{Tr}(J_1^\dagger J_2)\,\mathrm{Tr}(J_1J_2^\dagger)=\big|\mathrm{Tr}(J_1^\dagger J_2)\big|^2. \tag{6}$$

The last step holds because $\mathrm{Tr}(J_1J_2^\dagger)=\mathrm{Tr}(J_2^\dagger J_1)$ is the complex conjugate of $\mathrm{Tr}(J_1^\dagger J_2)$.

Setting $J_1=J_2=J$ and using (2),

$$\mathrm{Tr}(M^TM)=\big[\mathrm{Tr}(J^\dagger J)\big]^2=(2M_{00})^2=4M_{00}^2. \tag{7}$$

Nothing was assumed about losses or symmetry. The result covers polarisers, retarders and absorbing films alike, in transmission or reflection, as long as one constant $J$ describes all the detected light.

### (b) An incoherent mixture

When intensities add, Stokes parameters add, and so do Mueller matrices: $M=w_1M_1+w_2M_2$. Write $N_k=\mathrm{Tr}(J_k^\dagger J_k)$ and $T=\mathrm{Tr}(J_1^\dagger J_2)$. From (2), $2M_{00}=w_1N_1+w_2N_2$, so

$$4M_{00}^2=w_1^2N_1^2+w_2^2N_2^2+2w_1w_2N_1N_2 .$$

From (6) and (7),

$$\mathrm{Tr}(M^TM)=w_1^2N_1^2+w_2^2N_2^2+2w_1w_2|T|^2 .$$

The squared terms cancel in the difference:

$$4M_{00}^2-\mathrm{Tr}(M^TM)=2w_1w_2\big(N_1N_2-|T|^2\big). \tag{8}$$

To find the sign, remove from $J_2$ its part along $J_1$ by defining $R=J_2-(T/N_1)J_1$. Then

$$\mathrm{Tr}(R^\dagger R)=N_2-\frac{|T|^2}{N_1}-\frac{|T|^2}{N_1}+\frac{|T|^2}{N_1^2}N_1=N_2-\frac{|T|^2}{N_1}.$$

Hence $N_1N_2-|T|^2=N_1\mathrm{Tr}(R^\dagger R)\ge0$. It vanishes only if $R=0$, that is, if $J_2=cJ_1$ with a complex number $c$.

"Distinct" must therefore mean "not proportional". For such a pair $\mathrm{Tr}(M^TM)<4M_{00}^2$ strictly. If $J_2=cJ_1$, the two processes differ only by an overall phase and attenuation. Then $M_2=|c|^2M_1$, and the mixture is a multiple of $M_1$, which still satisfies the equality.

A convenient measure is the ratio

$$Q=\frac{\mathrm{Tr}(M^TM)}{4M_{00}^2},$$

which does not change when all intensities are scaled together.

### (c) The converse and realisability

Rearrange the elements of $M$ into the Hermitian matrix

$$H=\tfrac12\sum_{ij}M_{ij}\,\sigma_i\otimes\sigma_j^T,\qquad
H_{ab,cd}=\tfrac12\sum_{ij}M_{ij}(\sigma_i)_{ac}(\sigma_j)_{db}. \tag{9}$$

For one Jones process, (2) reads $M_{ij}=\frac12\sum_{pqrs}(\sigma_i)_{pq}J_{qr}(\sigma_j)_{rs}J^*_{ps}$. Inserting this in (9) and using (4) twice sets $q=a$, $p=c$, $r=b$, $s=d$, with a factor $\frac12\cdot\frac12\cdot2\cdot2=1$:

$$H_{ab,cd}=J_{ab}J_{cd}^* .$$

So $H$ is the product of the column of the four elements of $J$ with its own adjoint. It has one nonzero eigenvalue, which is positive. A physically realisable sample is a sum of Jones processes with positive weights, so its $H$ has no negative eigenvalue. Conversely, if no eigenvalue $\lambda_a$ is negative, each eigenvector with $\lambda_a>0$, multiplied by $\sqrt{\lambda_a}$ and written as a $2\times2$ matrix, is a Jones process, and together they reproduce $M$.

The traces of $H$ follow from $\mathrm{Tr}\,\sigma_i=2\delta_{i0}$ and $\mathrm{Tr}(\sigma_i\sigma_k)=2\delta_{ik}$:

$$\mathrm{Tr}\,H=\tfrac12\cdot4M_{00}=2M_{00},\qquad
\mathrm{Tr}\,H^2=\tfrac14\cdot4\sum_{ij}M_{ij}^2=\mathrm{Tr}(M^TM).$$

Therefore

$$4M_{00}^2-\mathrm{Tr}(M^TM)=\Big(\sum_a\lambda_a\Big)^2-\sum_a\lambda_a^2=2\sum_{a<b}\lambda_a\lambda_b. \tag{10}$$

If all $\lambda_a\ge0$, every term on the right is non-negative. A zero sum then leaves at most one nonzero eigenvalue, and a single Jones matrix describes the sample. Its eigenvector gives $J$ up to an overall phase, which intensities cannot reveal.

Without realisability the conclusion fails. Take $M=\mathrm{diag}(1,1,1,-1)$, for which $\mathrm{Tr}(M^TM)=4=4M_{00}^2$. Since $\sigma_3^T=-\sigma_3$, the minus sign cancels in (9) and $H=\frac12\sum_i\sigma_i\otimes\sigma_i$. By (4) this matrix exchanges the two indices. It has eigenvalue $+1$ on the three symmetric combinations and $-1$ on the antisymmetric one. The products in (10) cancel, $3-3=0$, although four eigenvalues are nonzero. This $M$ turns every polarisation state into an allowed one, yet no sample made of Jones processes has it. The signs of the eigenvalues must be checked before the equality is read as proof of a single process.

### (d) The two-domain film

**Retardance.** Take the time factor $e^{-i\omega t}$, so that a wave crossing thickness $d$ gains the phase $+n\omega d/c$. In atomic units $\hbar=1$, and the photon energy is $\omega$ itself. The phase difference between the two axes is

$$\delta=\frac{(n_e-n_o)\,\omega d}{c}=\frac{0.3\times0.073499\times7558.9}{137.036}=1.216\ \text{rad}.$$

With the optic axis along $x$ in domain 1 and along $y$ in domain 2, and with the common phase dropped,

$$J_1=\begin{pmatrix}e^{i\delta}&0\\0&1\end{pmatrix},\qquad J_2=\begin{pmatrix}1&0\\0&e^{i\delta}\end{pmatrix}.$$

**Mueller matrices.** Both domains leave $S_0$ and $S_1$ unchanged. From the definitions, $S_2+iS_3=2E_x^*E_y$, and domain 1 multiplies this by $e^{-i\delta}$. Hence $S_2'=S_2\cos\delta+S_3\sin\delta$ and $S_3'=-S_2\sin\delta+S_3\cos\delta$. Domain 2 has the opposite sign of $\delta$. With $\cos\delta=0.3472$ and $\sin\delta=0.9378$, each domain alone gives

$$\mathrm{Tr}(M_k^TM_k)=1+1+2(\cos^2\delta+\sin^2\delta)=4=4M_{00}^2 .$$

In the mixture the cosines add with total weight 1, while the sines partly cancel, with weight $w_1-w_2=0.4$:

$$M=\begin{pmatrix}1&0&0&0\\0&1&0&0\\0&0&0.3472&0.3751\\0&0&-0.3751&0.3472\end{pmatrix}.$$

Thus $\mathrm{Tr}(M^TM)=2+2(0.3472^2+0.3751^2)=2.522$, against $4M_{00}^2=4$. The equality fails.

Formula (8) gives the same deficit. Here $N_1=N_2=2$ and $T=e^{-i\delta}+e^{i\delta}=2\cos\delta$, so the deficit is $2w_1w_2\cdot4\sin^2\delta=1.68\times0.8795=1.478$. Dividing by $4M_{00}^2=4$,

$$Q=1-2w_1w_2\sin^2\delta=0.631. \tag{11}$$

$H$ is a sum of two one-column products, so it has at most two nonzero eigenvalues. Their sum is $2M_{00}=2$ and the sum of their squares is $4Q$, which gives $\lambda_\pm=1\pm\sqrt{2Q-1}$, or 1.511 and 0.489. Both are positive, as they must be.

**Thickness.** For a very thin film $\sin\delta\approx\delta$, and the deficit in $Q$ grows as $2w_1w_2\delta^2$. It first reaches its maximum at $\delta=\pi/2$, where $d=516.6$ nm and $Q=1-2w_1w_2=0.58$. It vanishes at $\delta=\pi$, and the pattern repeats with each further $\pi$ of retardance. The thickness for $\delta=\pi$, with vacuum wavelength $\lambda=619.9$ nm, is

$$d=\frac{\lambda}{2(n_e-n_o)}=1033\ \text{nm}=10\,330\ \text{angstrom}.$$

There $J_1=\mathrm{diag}(-1,1)$ and $J_2=\mathrm{diag}(1,-1)=-J_1$. The crystal orientations differ by $90^\circ$, but the Jones matrices are proportional, and in this model the test cannot see the domains.

**When the intensities add.** Let the domains form stripes of period $L$, much longer than the wavelength and the film thickness, lit by a coherent plane wave, and treat the film as a thin screen. Expand $J(x)=\sum_n\tilde J_ne^{2\pi inx/L}$; each term is one diffraction order. If the detector collects all orders, Parseval's theorem gives

$$\sum_n\tilde J_n\sigma_j\tilde J_n^\dagger=\frac1L\int_0^LJ(x)\sigma_jJ(x)^\dagger dx=w_1J_1\sigma_jJ_1^\dagger+w_2J_2\sigma_jJ_2^\dagger ,$$

and by (2) this is the area-weighted sum of Mueller matrices. For such wide domains coherent illumination does not spoil the addition; what matters is which orders are detected. Fine domains are different, because only orders with $|n|<L/\lambda$ propagate in air. If the period is shorter than the wavelength, only the direct beam reaches the detector, and the domain intensities may not be added.

Return to wide stripes, where the thin screen holds (it does not describe periods near or below the wavelength), and to a single pass. If only the direct beam is detected, the field is governed by the single matrix $\tilde J_0=w_1J_1+w_2J_2$, and the equality returns: $Q=1$. For this film

$$M_{00}=w_1^2+w_2^2+2w_1w_2\cos\delta=0.58+0.42\times0.3472=0.726 .$$

The remaining 0.274 of the light goes into the other orders. An intermediate case is a period of 40 µm and a detector that accepts a half-angle of $5^\circ$. Orders up to $|n|=5$ enter, and $Q=0.645$, close to the full-collection value.

**The real film.** The indices are rough values for dense rutile, and the thickness is an ordinary one for an optical coating. The single pass is an assumption that needs testing, since a film of such high index reflects at both faces. Solving the boundary conditions for a film between air and a substrate of index 1.5 gives complex transmission amplitudes $t_e$ and $t_o$ in place of $e^{i\delta}$ and 1. With the other inputs held fixed, $Q$ rises from 0.631 to 0.712, so the deficit $1-Q$ falls by 22% of its single-pass value. A less dense or imperfectly oriented film can have a smaller birefringence. Lowering it from 0.30 to 0.25 in the single-pass model gives $Q=0.697$. Weak absorption along the optic axis, with extinction coefficient 0.01, moves the value with reflections only from 0.712 to 0.708. Reflections and the smaller birefringence each raise $Q$ here, by 0.08 and 0.07, and together they give about 0.78. The shift from reflections is specific to this thickness: it is near zero or slightly negative by 430 nm. Reflections also move the thickness of strongest response: $Q$ is 0.60 at 516.6 nm and reaches 0.58 near 441, 469 and 532 nm instead. Even the first decimal of the single-pass value is therefore uncertain for a real film. Light returning from the back of the substrate is left out of all these figures.

Reflections usually lift the blindness at half-wave thickness, but only slightly. The matrices $\mathrm{diag}(t_e,t_o)$ and $\mathrm{diag}(t_o,t_e)$ are proportional only if $t_e^2=t_o^2$, which interference in general violates. For the present indices the calculation gives $Q=0.998$ there, a very weak signal, and $Q$ comes within 0.0003 of 1 near 1049 nm. If $n_od$ is also a multiple of $\lambda/2$, as for $n_o=2.7$ and $n_e=3.0$, then $t_e=-t_o$ and the test stays exactly blind.

**Reading a measured value.** A value below 1 by more than the measurement error shows that more than one Jones process contributed, but not that there are two kinds of domain. A single domain whose thickness varies uniformly by $\pm5\%$ across the spot already gives $1-Q=0.012$, with reflections included. A uniform spectral band of $\pm0.01$ eV gives $1-Q=1.3\times10^{-4}$, with the indices held constant over the band. Both figures are for the 400 nm film and lie far below the domain effect there.

Random errors set a further limit. Let the 15 elements other than $M_{00}=1$ carry independent errors $\epsilon_{ij}$ of standard deviation $s$. To first order $Q$ changes by $\frac12\sum M_{ij}\epsilon_{ij}$. For a single domain the squares of these 15 elements sum to 3, so the spread of $Q$ is $\sqrt3\,s/2$. For $s=0.005$ this is 0.0043, and simulated errors give the same spread. About half of the simulated single-domain values lie above 1, which no realisable sample can reach. A measured $Q$ slightly above 1 is thus compatible with a single process plus noise, and a deficit of a few thousandths cannot be told from zero at this precision. The numerical output below lists most of the values used here.

## Values computed for the example and the checks

```
Random J, largest |Q-1|, one process: 1.1e-15
Random pairs, largest relative formula error: 1.0e-15
diag(1,1,1,-1): Q = 1.0000, H eigenvalues [-1.  1.  1.  1.]
Indices n_o, n_e (rough): 2.6, 2.9
Photon energy: 2.00 eV
Vacuum wavelength: 619.92 nm
Film thickness: 400.0 nm
Area fractions w1, w2: 0.7, 0.3
Photon energy: 0.073499 hartree
Film thickness: 7558.90 bohr
Speed of light: 137.0360 atomic units
Retardance delta: 1.2163 rad
cos(delta), sin(delta): 0.3472, 0.9378
M1 rows:
     1.0000   0.0000   0.0000   0.0000
     0.0000   1.0000   0.0000   0.0000
     0.0000   0.0000   0.3472   0.9378
     0.0000   0.0000  -0.9378   0.3472
M2 rows:
     1.0000   0.0000   0.0000   0.0000
     0.0000   1.0000  -0.0000  -0.0000
     0.0000   0.0000   0.3472  -0.9378
     0.0000   0.0000   0.9378   0.3472
M mixture rows:
     1.0000   0.0000   0.0000   0.0000
     0.0000   1.0000   0.0000   0.0000
     0.0000   0.0000   0.3472   0.3751
     0.0000   0.0000  -0.3751   0.3472
Tr(M^T M), domain 1: 4.0000
Tr(M^T M), domain 2: 4.0000
Tr(M^T M), mixture: 2.5225
4 M00^2, mixture: 4.0000
Deficit, mixture: 1.4775
Q, mixture: 0.6306
H eigenvalues, mixture: 1.5111, 0.4889, 0, 0
Quarter-wave thickness (Q lowest): 516.6 nm
Q at quarter-wave thickness: 0.5800
Half-wave thickness: 1033.2 nm = 10332 angstrom
Q at half-wave thickness: 1.0000
Direct beam only: M00 = 0.7258, Q = 1.0000
All diffraction orders: Q = 0.6306
Stripe period 40 um, half-angle 5 deg: orders to 5, Q = 0.6449
With reflections, substrate index 1.5: Q = 0.7117
Same at half-wave thickness: Q = 0.9981
Reflections and k_e = 0.01: Q = 0.7078
Single pass, birefringence 0.25: Q = 0.6975
One domain, band +-0.01 eV: 1-Q = 1.31e-04
One domain, thickness +-5 percent: 1-Q = 1.21e-02
Element error 0.005: spread of Q = 0.0043
Share of noisy one-domain Q above 1: 0.51
```
